# Split polariton eigenfrequencies do not guarantee a doublet in the spectrum: test program

```python
"""Split polariton eigenfrequencies versus visible spectral doublets.

Result under test: a resonant cavity mode (amplitude decay rate kappa) and an
exciton (amplitude decay rate gamma), coupled by g, have split real
eigenfrequencies when g > |kappa-gamma|/2.  Exciton absorption is a doublet
only when 2 g^2 > kappa^2 + gamma^2.  Transmission and the reflection dip have
other onsets.  Energies and rates are in eV with hbar = 1; w is the energy
measured from the exciton; full widths are 2 kappa and 2 gamma.
kappa1 is the part of kappa due to the entrance mirror.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import wofz

GRID = np.linspace(-0.12, 0.12, 6001)
STEP = GRID[1] - GRID[0]
NAMES = ("transmission", "reflection dip", "absorption")


def hamiltonian(kappa, gamma, g, detuning=0.0):
    return np.array([[detuning - 1j * kappa, g], [g, -1j * gamma]])


def spectra(w, kappa, gamma, g, kappa1, detuning=0.0):
    """Solve the driven equations of motion; return T, 1-R, exciton loss."""
    matrix = w[:, None, None] * np.eye(2) - hamiltonian(kappa, gamma, g, detuning)
    drive = np.zeros((len(w), 2, 1), complex)
    drive[:, 0, 0] = 1j * np.sqrt(2 * kappa1)
    amp = np.linalg.solve(matrix, drive)[:, :, 0]
    reflected = -1 + np.sqrt(2 * kappa1) * amp[:, 0]
    transmitted = np.sqrt(2 * (kappa - kappa1)) * amp[:, 0]
    return (abs(transmitted)**2, 1 - abs(reflected)**2,
            2 * gamma * abs(amp[:, 1])**2)


def peaks(w, y):
    i = np.where((y[1:-1] > y[:-2]) & (y[1:-1] >= y[2:]))[0] + 1
    curvature = y[i - 1] - 2 * y[i] + y[i + 1]
    return w[i] + 0.5 * (w[1] - w[0]) * (y[i - 1] - y[i + 1]) / curvature


def counts(w, signals):
    return tuple(len(peaks(w, y)) for y in signals)


def weights(kappa, kappa1):
    """Numerator a*(w^2+gamma^2) + b*gamma*g^2 of each observable."""
    return ((1.0, 0.0), (kappa - kappa1, 1.0), (0.0, 1.0))


def onset_formula(kappa, gamma, a, b):
    quadratic = a + 2 * b * gamma
    linear = 2 * a * gamma * (kappa + gamma) - b * gamma * (kappa**2 + gamma**2)
    root = np.sqrt(linear**2 + 4 * quadratic * a * gamma**4)
    return np.sqrt((root - linear) / (2 * quadratic))


def separation_formula(kappa, gamma, g, a, b):
    p = kappa**2 + gamma**2 - 2 * g**2
    q = kappa * gamma + g**2
    if a == 0:
        x = -p / 2
    else:
        m = gamma**2 + b * gamma * g**2 / a
        x = -m + np.sqrt(max(m**2 + q**2 - p * m, 0))
    return 2 * np.sqrt(max(x, 0))


def find_onset(signal, low, high):
    """Bisect the parameter at which a second peak appears."""
    assert len(peaks(GRID, signal(low))) == 1
    assert len(peaks(GRID, signal(high))) == 2
    for _ in range(30):
        middle = (low + high) / 2
        if len(peaks(GRID, signal(middle))) == 1:
            low = middle
        else:
            high = middle
    return (low + high) / 2


def maxwell(w, e0, kappa, gamma, g):
    """Field calculation: mirror sheet, gap, exciton sheet, gap, mirror sheet."""
    phase = np.pi
    for _ in range(50):
        mirror_r = np.exp(-2 * kappa * phase / e0)
        susceptance = 2 * np.sqrt(mirror_r / (1 - mirror_r))
        phase = np.pi + np.arctan(2 / susceptance)
    radiative = g**2 * phase / (2 * e0)
    right, left = np.ones_like(w, complex), np.zeros_like(w, complex)
    half_gap = 0.5 * phase * (1 + w / e0)
    exciton = 2j * radiative / (w + 1j * gamma)
    for number, y in enumerate((-1j * susceptance, exciton, -1j * susceptance)):
        field = right + left
        right, left = right + y * field / 2, left - y * field / 2
        if number < 2:
            right, left = right * np.exp(-1j * half_gap), left * np.exp(1j * half_gap)
    trans, refl = abs(1 / right)**2, abs(left / right)**2
    return (trans, 1 - refl, 1 - refl - trans), phase, radiative, mirror_r


# Random systems: eigenvalues, energy balance, peak numbers and positions.
rng = np.random.default_rng(4)
tested = 0
for _ in range(100):
    ka, ga = rng.uniform(0.005, 0.04, 2)
    gg = rng.uniform(0.002, 0.05)
    k1 = ka * rng.uniform(0.2, 0.8)
    signals = spectra(GRID, ka, ga, gg, k1)
    assert np.max(abs(signals[1] - signals[0] - signals[2])) < 1e-12
    real_parts = np.linalg.eigvals(hamiltonian(ka, ga, gg)).real
    split = 2 * np.sqrt(max(gg**2 - (ka - ga)**2 / 4, 0))
    assert abs(np.ptp(real_parts) - split) < 1e-8
    for y, (a, b) in zip(signals, weights(ka, k1)):
        onset = onset_formula(ka, ga, a, b)
        if abs(gg / onset - 1) < 1e-3:
            continue  # peaks closer than the grid can resolve
        found = peaks(GRID, y)
        assert len(found) == (2 if gg > onset else 1)
        expected = separation_formula(ka, ga, gg, a, b)
        assert abs(np.ptp(found) - expected) < 2 * STEP
        tested += 1
assert tested > 250

# Example parameters: rough values for a room-temperature WS2 monolayer.
E0, KAPPA, GAMMA = 2.01, 0.018, 0.015
K1 = KAPPA / 2
COUPLINGS = (0.006, 0.015, 0.025)
MEAN = (KAPPA + GAMMA) / 2
print(f"Exciton and cavity energy: {E0:.2f} eV")
print(f"Full widths, cavity and exciton: {2*KAPPA:.3f}, {2*GAMMA:.3f} eV")
print(f"kappa, gamma, Gamma: {KAPPA:.4f}, {GAMMA:.4f}, {MEAN:.4f} eV")
print(f"Entrance-mirror rate kappa1: {K1:.4f} eV")
print(f"Eigenfrequency splitting onset in g: {abs(KAPPA-GAMMA)/2:.5f} eV")

for index, (name, (a, b)) in enumerate(zip(NAMES, weights(KAPPA, K1))):
    measured = find_onset(
        lambda x: spectra(GRID, KAPPA, GAMMA, x, K1)[index], 0.003, 0.04)
    formula = onset_formula(KAPPA, GAMMA, a, b)
    assert abs(measured / formula - 1) < 2e-4
    print(f"Doublet onset in g, {name}: {formula:.5f} eV")

lorentz_onset = find_onset(
    lambda s: 1 / ((GRID-s)**2 + MEAN**2) + 1 / ((GRID+s)**2 + MEAN**2),
    0.003, 0.04) / MEAN
assert abs(lorentz_onset - 1 / np.sqrt(3)) < 2e-4
print(f"Added Lorentzians, onset s/Gamma: {lorentz_onset:.4f}")

# The boundary of the one-peak transmission window above pole splitting.
ratio_limit = brentq(lambda r: (r-1)**2/4 - np.sqrt((r+1)**2+1) + r+1, 1, 3)
for ratio, factor, expected in ((1.7, 1.02, 1), (2.0, 1.02, 2), (2.0, 2.0, 2)):
    ka, ga = ratio * GAMMA, GAMMA
    gg = factor * abs(ka - ga) / 2
    assert np.ptp(np.linalg.eigvals(hamiltonian(ka, ga, gg)).real) > 0
    assert counts(GRID, spectra(GRID, ka, ga, gg, ka/2))[0] == expected
print(f"Largest kappa/gamma for merged transmission: {ratio_limit:.3f}")

hbar_ev_fs = const.hbar / const.e * 1e15
for g in COUPLINGS:
    signals = spectra(GRID, KAPPA, GAMMA, g, K1)
    half_split = np.ptp(np.linalg.eigvals(hamiltonian(KAPPA, GAMMA, g)).real) / 2
    seps = [np.ptp(peaks(GRID, y)) for y in signals]
    print(f"g = {g:.3f} eV: real splitting {2*half_split:.4f} eV")
    print(f"  peaks T, dip, A: {counts(GRID, signals)}")
    print("  separations T, dip, A: " + ", ".join(f"{x:.4f}" for x in seps) + " eV")
    if g == COUPLINGS[1]:
        middle_signals, middle_s, middle_sep = signals, half_split, seps[0]

# Time evolution at the middle coupling, with no use of the sine formula.
dt = 0.2
propagator = expm(-1j * hamiltonian(KAPPA, GAMMA, COUPLINGS[1]) * dt)
state, population = np.array([1, 0], complex), []
for _ in range(2500):
    population.append(abs(state[1])**2)
    state = propagator @ state
population = np.array(population)
times = dt * np.arange(len(population))
formula_population = ((COUPLINGS[1] / middle_s)**2
                      * np.sin(middle_s*times)**2 * np.exp(-2*MEAN*times))
assert np.max(abs(population - formula_population)) < 1e-10
tops = np.where((population[1:-1] > population[:-2])
                & (population[1:-1] >= population[2:]))[0] + 1
revival = population[tops[1]] / population[tops[0]]
assert abs(revival / np.exp(-2*np.pi*MEAN/middle_s) - 1) < 1e-3
print(f"g = {COUPLINGS[1]:.3f} eV: next/first population maximum: {revival:.3e}")
print(f"  delay between maxima: {np.pi/middle_s*hbar_ev_fs:.1f} fs")
print(f"Revival ratio at absorption onset: {np.exp(-2*np.pi):.3e}")
dip_ratio = middle_signals[0][len(GRID)//2] / max(middle_signals[0])
print(f"Middle coupling, transmission centre/peak: {dip_ratio:.3f}")
hc_ev_nm = const.h * const.c / const.e * 1e9
gap_nm = hc_ev_nm / (E0-middle_sep/2) - hc_ev_nm / (E0+middle_sep/2)
print(f"Middle coupling, transmission separation: {gap_nm:.2f} nm")

# A transmission doublet without split real eigenfrequencies.
narrow, weak = 0.001, 0.005
assert np.ptp(np.linalg.eigvals(hamiltonian(KAPPA, narrow, weak)).real) < 1e-10
converse = spectra(GRID, KAPPA, narrow, weak, K1)
assert counts(GRID, converse)[0] == 2 and counts(GRID, converse)[2] == 1
print(f"Unsplit case: gamma {narrow:.3f}, g {weak:.3f} eV")
print(f"  transmission separation: {np.ptp(peaks(GRID, converse[0])):.4f} eV")

# Maxwell fields test the single-mode description and its small-rate limit,
# for a centred exciton sheet and mirrors with a frequency-independent response.
# A mirror response that varies with frequency gives larger differences.
largest_error = 0
for g in COUPLINGS:
    model = spectra(GRID, KAPPA, GAMMA, g, K1)
    fields, phase, radiative, mirror_r = maxwell(GRID, E0, KAPPA, GAMMA, g)
    error = max(np.max(abs(x-y)) for x, y in zip(fields, model))
    small, *_ = maxwell(GRID/4, E0, KAPPA/4, GAMMA/4, g/4)
    small_error = max(np.max(abs(x-y)) for x, y in zip(small, model))
    assert error < 0.02 and small_error < 0.5 * error
    assert counts(GRID, fields) == counts(GRID, model)
    largest_error = max(largest_error, error)
length = phase * const.hbar * const.c / const.e / E0 * 1e10
print(f"Maxwell cavity length: {length:.0f} angstrom")
print(f"Mirror power reflectance: {mirror_r:.4f}")
print(f"Exciton radiative full width, largest g: {2*radiative:.5f} eV")
print(f"Largest Maxwell-model spectral difference: {largest_error:.4f}")

# Gaussian disorder at the same total exciton full width.
homogeneous = 0.009


def susceptibility(w, sigma):
    return -1j*np.sqrt(np.pi/2)/sigma * wofz((w+1j*homogeneous)/(np.sqrt(2)*sigma))


sigma = brentq(lambda x: susceptibility(GAMMA, x).imag
               / susceptibility(0, x).imag - 0.5, 0.001, 0.02)
direct = quad(lambda e: np.exp(-e**2/(2*sigma**2))/np.sqrt(2*np.pi)/sigma
              * homogeneous/((0.01-e)**2+homogeneous**2), -0.12, 0.12,
              epsabs=1e-9, limit=200)[0]
assert abs(direct / -susceptibility(0.01, sigma).imag - 1) < 1e-6
print(f"Disorder test: homogeneous rate {homogeneous:.3f}, sigma {sigma:.4f} eV")
for g in COUPLINGS:
    chi = susceptibility(GRID, sigma)
    green = 1 / (GRID + 1j*KAPPA - g**2*chi)
    trans = 4*K1*(KAPPA-K1)*abs(green)**2
    loss = -4*K1*g**2*chi.imag*abs(green)**2
    dip = 1 - abs(-1 + 2j*K1*green)**2
    assert np.max(abs(dip-trans-loss)) < 1e-12
    print(f"  g {g:.3f} eV, peaks T, dip, A: {counts(GRID, (trans, dip, loss))}")

# Approximate detuning at the edge of a finite collection cone, for an air-filled
# cavity; the change of the mirror reflection phase with angle is neglected.
angle = 5.0
detuning = E0 * (1/np.cos(np.radians(angle)) - 1)
print(f"Detuning at {angle:.0f} degrees: {detuning:.4f} eV")
for g in COUPLINGS:
    shifted = spectra(GRID, KAPPA, GAMMA, g, K1, detuning)
    print(f"  g {g:.3f} eV, peaks T, dip, A: {counts(GRID, shifted)}")

# Other neglected effects, evaluated at the largest coupling where relevant.
g = COUPLINGS[-1]
d = g**2 / E0
full = np.array([[E0+2*d, g, 2*d, g], [g, E0, g, 0],
                 [-2*d, -g, -E0-2*d, -g], [-g, 0, -g, -E0]])
positive = np.sort(np.linalg.eigvals(full).real)[-2:]
nonrotating = np.max(abs(positive - np.array([E0-g, E0+g])))
print(f"Counter-rotating + diamagnetic shift: {nonrotating:.6f} eV")
higher = 0.15
three = np.array([[0, g, g], [g, 0, 0], [g, 0, higher]])
higher_shift = np.max(abs(np.linalg.eigvalsh(three)[:2] - np.array([-g, g])))
print(f"Higher exciton, assumed spacing: {higher:.2f} eV")
print(f"  shift bound at equal coupling: {higher_shift:.4f} eV")
intensity, lifetime, radius = 1.0, 1e-9, 20.0
absorbed = max(spectra(GRID, KAPPA, GAMMA, g, K1)[2])
density = absorbed * intensity * lifetime / (E0*const.e)
filling = density * np.pi * (radius*1e-8)**2
print(f"Probe {intensity:.0f} W/cm2, lifetime {lifetime*1e9:.0f} ns")
print(f"  exciton radius {radius:.0f} angstrom, filling {filling:.2e}")
temperature = 300.0
thermal = const.k * temperature / const.e
print(f"Thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print(f"  Boltzmann factor across 2g={2*g:.3f} eV: {np.exp(-2*g/thermal):.3f}")
print("PASS")
```

Running it gives:

```
Exciton and cavity energy: 2.01 eV
Full widths, cavity and exciton: 0.036, 0.030 eV
kappa, gamma, Gamma: 0.0180, 0.0150, 0.0165 eV
Entrance-mirror rate kappa1: 0.0090 eV
Eigenfrequency splitting onset in g: 0.00150 eV
Doublet onset in g, transmission: 0.00698 eV
Doublet onset in g, reflection dip: 0.00999 eV
Doublet onset in g, absorption: 0.01657 eV
Added Lorentzians, onset s/Gamma: 0.5774
Largest kappa/gamma for merged transmission: 1.828
g = 0.006 eV: real splitting 0.0116 eV
  peaks T, dip, A: (1, 1, 1)
  separations T, dip, A: 0.0000, 0.0000, 0.0000 eV
g = 0.015 eV: real splitting 0.0298 eV
  peaks T, dip, A: (2, 2, 1)
  separations T, dip, A: 0.0345, 0.0236, 0.0000 eV
g = 0.025 eV: real splitting 0.0499 eV
  peaks T, dip, A: (2, 2, 2)
  separations T, dip, A: 0.0558, 0.0468, 0.0374 eV
g = 0.015 eV: next/first population maximum: 9.622e-04
  delay between maxima: 138.6 fs
Revival ratio at absorption onset: 1.867e-03
Middle coupling, transmission centre/peak: 0.638
Middle coupling, transmission separation: 10.59 nm
Unsplit case: gamma 0.001, g 0.005 eV
  transmission separation: 0.0124 eV
Maxwell cavity length: 3325 angstrom
Mirror power reflectance: 0.9411
Exciton radiative full width, largest g: 0.00105 eV
Largest Maxwell-model spectral difference: 0.0004
Disorder test: homogeneous rate 0.009, sigma 0.0079 eV
  g 0.006 eV, peaks T, dip, A: (1, 1, 1)
  g 0.015 eV, peaks T, dip, A: (2, 2, 1)
  g 0.025 eV, peaks T, dip, A: (2, 2, 2)
Detuning at 5 degrees: 0.0077 eV
  g 0.006 eV, peaks T, dip, A: (1, 1, 1)
  g 0.015 eV, peaks T, dip, A: (2, 2, 1)
  g 0.025 eV, peaks T, dip, A: (2, 2, 2)
Counter-rotating + diamagnetic shift: 0.000155 eV
Higher exciton, assumed spacing: 0.15 eV
  shift bound at equal coupling: 0.0023 eV
Probe 1 W/cm2, lifetime 1 ns
  exciton radius 20 angstrom, filling 1.94e-04
Thermal energy at 300 K: 0.0259 eV
  Boltzmann factor across 2g=0.050 eV: 0.145
PASS
```
